# Largest energy an electron can lose to one acoustic phonon: verification in Python

```python
# Result under test: in one parabolic valley with isotropic mass m, an electron
# of speed v > 2*vs that emits one
# acoustic phonon (energy hbar*vs*q) loses at most the fraction
#     4*(vs/v)*(1 - vs/v)  <  4*vs/v
# of its kinetic energy. vs = sound speed, q = phonon wavevector.
# Scaled units in the solver: m = hbar = vs = 1, so wavevector k = v/vs,
# unless another sound speed is passed explicitly.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def parabolic(k):
    return 0.5 * k**2


def transfer(k, k_final, angle):
    """Length of the momentum transfer between two electron states."""
    square = (k - k_final)**2 + 4 * k * k_final * np.sin(angle / 2)**2
    return np.sqrt(square)


def largest_loss(k, omega=lambda q: q, band=parabolic):
    """Solve energy conservation at each electron scattering angle."""
    angles = np.linspace(0.01, np.pi, 181)
    losses = []
    for angle in angles:
        def mismatch(k_final):
            return (band(k) - band(k_final)
                    - omega(transfer(k, k_final, angle)))
        k_final = brentq(mismatch, 0.0, k, xtol=1e-13, rtol=1e-13)
        losses.append(band(k) - band(k_final))
    best = int(np.argmax(losses))
    return losses[best], angles[best]


def largest_gain(k):
    """Same search for absorption of one phonon."""
    gains = []
    for angle in np.linspace(0.01, np.pi, 181):
        def mismatch(k_final):
            return (parabolic(k_final) - parabolic(k)
                    - transfer(k, k_final, angle))
        k_final = brentq(mismatch, k, k + 10.0, xtol=1e-13)
        gains.append(parabolic(k_final) - parabolic(k))
    return max(gains)


# Exact maximum, its direction, and the simple upper bound
for ratio in (2.5, 5.0, 15.0, 100.0):
    loss, angle = largest_loss(ratio)
    fraction = loss / parabolic(ratio)
    assert np.isclose(fraction, 4 / ratio * (1 - 1 / ratio), rtol=1e-8)
    assert fraction < 4 / ratio
    assert np.isclose(angle, np.pi)
    speed_after = np.sqrt(ratio**2 - 2 * loss)
    assert np.isclose(speed_after, ratio - 2, rtol=1e-7)
    assert np.isclose(largest_gain(ratio), 2 * (ratio + 1), rtol=1e-8)

# With a linear branch, a subsonic electron has no final state at any angle
k_slow = 0.9
finals, turns = np.meshgrid(np.linspace(0, 0.899, 400),
                            np.linspace(0, np.pi, 181))
slow_mismatch = (parabolic(k_slow) - parabolic(finals)
                 - transfer(k_slow, finals, turns))
assert np.all(slow_mismatch < 0)


def bent_branch(q, boundary):
    """Periodic acoustic branch with unit slope at small q."""
    return 2 * boundary / np.pi * np.abs(np.sin(np.pi * q / (2 * boundary)))


# Bound with a bent branch, including transfers beyond the first zone
k_fast, zone = 30.0, 20.0
final_grid = np.linspace(0, k_fast, 6001)
allowed_losses, allowed_transfers = [], []
for angle in np.linspace(0.01, np.pi, 181):
    q_grid = transfer(k_fast, final_grid, angle)
    values = (parabolic(k_fast) - parabolic(final_grid)
              - bent_branch(q_grid, zone))
    for i in np.where(values[:-1] * values[1:] <= 0)[0]:
        weight = values[i] / (values[i] - values[i + 1])
        root = final_grid[i] + weight * (final_grid[i + 1] - final_grid[i])
        allowed_losses.append(parabolic(k_fast) - parabolic(root))
        allowed_transfers.append(transfer(k_fast, root, angle))
assert max(allowed_transfers) > zone
assert max(allowed_losses) / parabolic(k_fast) < 4 / k_fast

# Nonparabolic band E(1 + alpha E) = k^2/2, with slow sound
alpha_test, slow_sound = 0.5, 1e-4


def kane(k):
    return (np.sqrt(1 + 2 * alpha_test * k**2) - 1) / (2 * alpha_test)


kane_loss, _ = largest_loss(1.0, lambda q: slow_sound * q, kane)
kane_energy = kane(1.0)
group_speed = (kane(1.0 + 1e-5) - kane(1.0 - 1e-5)) / 2e-5
kane_ratio = kane_loss / kane_energy / (4 * slow_sound / group_speed)
kane_formula = ((1 + alpha_test * kane_energy)
                / (1 + 2 * alpha_test * kane_energy))
# The neglected next order is about slow_sound / group_speed
assert np.isclose(kane_ratio, kane_formula, rtol=1e-3)

# Polaron: second-order energy per unit coupling, m = hbar = omega_LO = 1
k_small = 0.05


def polaron_integrand(q):
    denominator = q**2 / 2 + 1
    x = k_small * q
    return 2 * np.arctanh(x / denominator) / x - 2 / denominator


shift = -quad(polaron_integrand, 0, np.inf, epsabs=1e-12)[0]
shift /= np.sqrt(2) * np.pi
polaron_slope = -shift / (k_small**2 / 2)
# The next order in k_small changes the slope by less than 0.1 percent
assert np.isclose(polaron_slope, 1 / 6, rtol=2e-3)

# Example: rough typical values for cold beta-Ga2O3
mass_ratio = 0.30
sound = 7.0e3              # m/s
fast_sound = 7.7e3         # m/s, fastest direction
energy_meV = 10.0
temperature = 20.0         # K
optical_meV = 14.0         # lowest optical phonon
polar_meV = 44.0           # effective polar optical phonon
eps_high, eps_static = 3.6, 10.2
gap_eV = 4.8
zone_nm = 5.0              # nearest zone boundary, 1/nm
mobility = 5000.0          # cm^2/Vs
density = 1.0e16           # cm^-3, high case for free electrons at 20 K

meV = 1e-3 * const.e
mass = mass_ratio * const.m_e
energy = energy_meV * meV
speed = np.sqrt(2 * energy / mass)
ratio = speed / sound
k_electron = mass * speed / const.hbar
q_max = 2 * mass * (speed - sound) / const.hbar
loss_scaled, _ = largest_loss(ratio)
loss_meV = loss_scaled * mass * sound**2 / meV
fraction = loss_meV / energy_meV
simple = 4 / ratio
assert np.isclose(const.hbar * sound * q_max / meV, loss_meV, rtol=1e-8)
assert energy_meV < optical_meV

# Fewest emissions down to the mean thermal energy, by phonon emission alone
thermal_meV = 1.5 * const.k * temperature / meV
target = ratio * np.sqrt(thermal_meV / energy_meV)
current, emissions = ratio, 0
while current > target:
    step_loss, _ = largest_loss(current)
    current = np.sqrt(current**2 - 2 * step_loss)
    emissions += 1
assert emissions == int(np.ceil((ratio - target) / 2))


def example_fraction(mass_factor=1.0, sound_speed=sound):
    v = np.sqrt(2 * energy / (mass * mass_factor))
    r = v / sound_speed
    return largest_loss(r)[0] / parabolic(r)


# Sizes of neglected effects
sound_change = example_fraction(sound_speed=fast_sound) / fraction - 1
mass_change = example_fraction(mass_factor=1.1) / fraction - 1
rydberg_meV = const.value('Rydberg constant times hc in eV') * 1e3
coupling = ((1 / eps_high - 1 / eps_static)
            * np.sqrt(rydberg_meV * mass_ratio / polar_meV))
polaron_factor = 1 + coupling / 6
polaron_change = example_fraction(mass_factor=polaron_factor) / fraction - 1
alpha_eV = (1 - mass_ratio)**2 / gap_eV
alpha_energy = alpha_eV * energy_meV * 1e-3
band_change = (1 + alpha_energy) / (1 + 2 * alpha_energy) - 1
zone_scaled = zone_nm * 1e9 * const.hbar / (mass * sound)
bent_loss, _ = largest_loss(ratio, lambda q: bent_branch(q, zone_scaled))
bent_change = bent_loss / loss_scaled - 1
kT_meV = const.k * temperature / meV
occupation = 1 / np.expm1(loss_meV / kT_meV)
absorb_ratio = occupation / (occupation + 1)
gain_meV = largest_gain(ratio) * mass * sound**2 / meV
relax_time = mobility * 1e-4 * mass / const.e
free_path = speed * relax_time
blur = 1 / (k_electron * free_path)
fermi_meV = (const.hbar**2 * (3 * np.pi**2 * density * 1e6)**(2 / 3)
             / (2 * mass) / meV)
final_meV = energy_meV - loss_meV
blocking = 1 / (np.exp((final_meV - fermi_meV) / kT_meV) + 1)

print("INPUTS (rough typical values, beta-Ga2O3)")
print(f"electron mass: {mass_ratio:.2f} m_e")
print(f"sound speed: {sound / 1e3:.1f} km/s")
print(f"electron kinetic energy: {energy_meV:.1f} meV")
print(f"temperature: {temperature:.0f} K")
print(f"lowest optical phonon: {optical_meV:.0f} meV")
print("MAIN RESULT")
print(f"electron speed v: {speed / 1e3:.1f} km/s")
print(f"speed ratio v/vs: {ratio:.2f}")
print(f"electron wavevector: {k_electron / 1e9:.4f} 1/nm")
print(f"largest phonon wavevector: {q_max / 1e9:.4f} 1/nm")
print(f"largest energy loss: {loss_meV:.3f} meV")
print(f"largest fractional loss, solved: {100 * fraction:.2f} %")
print(f"simple bound 4vs/v: {100 * simple:.2f} %")
print(f"simple bound in energy: {simple * energy_meV:.3f} meV")
print(f"overshoot of simple bound: {100 * (simple / fraction - 1):.2f} %")
print(f"electron energy after emission: {final_meV:.3f} meV")
print(f"speed after emission: {(speed - 2 * sound) / 1e3:.1f} km/s")
print(f"mean thermal energy 3kT/2: {thermal_meV:.3f} meV")
print(f"fewest emissions to reach it, by emission alone: {emissions:d}")
print("NEGLECTED EFFECTS (relative change of largest fractional loss)")
print(f"fastest sound direction, speed: {fast_sound / 1e3:.1f} km/s")
print(f"fastest sound direction, change: {100 * sound_change:+.1f} %")
print(f"motion along 10 % heavier axis, change: {100 * mass_change:+.1f} %")
print(f"polar phonon energy: {polar_meV:.0f} meV")
print(f"dielectric constants: {eps_high:.1f} and {eps_static:.1f}")
print(f"polaron coupling: {coupling:.2f}")
print(f"polaron mass factor, first order: {polaron_factor:.2f}")
print(f"polaron dressing, first-order mass only, change: {100 * polaron_change:+.1f} %")
print(f"band gap: {gap_eV:.1f} eV")
print(f"nonparabolicity alpha: {alpha_eV:.3f} 1/eV")
print(f"nonparabolic factor at fixed v, change: {100 * band_change:+.2f} %")
print(f"zone boundary: {zone_nm:.1f} 1/nm")
print(f"phonon bending, change: {100 * bent_change:+.2f} %")
print(f"mobility: {mobility:.0f} cm2/Vs")
print(f"relaxation time: {relax_time * 1e12:.3f} ps")
print(f"mean free path: {free_path * 1e9:.1f} nm")
print(f"disorder momentum blur 1/(k l), mobility estimate: {100 * blur:.1f} %")
print("TEMPERATURE AND DEGENERACY")
print(f"thermal energy kT: {kT_meV:.3f} meV")
print(f"occupation of largest-loss phonon: {occupation:.3f}")
print(f"absorption/emission factor, same mode: {absorb_ratio:.3f}")
print(f"largest gain by absorption: {gain_meV:.3f} meV")
print(f"free-electron density, high case: {density:.1e} cm^-3")
print(f"Fermi energy at zero temperature: {fermi_meV:.3f} meV")
print(f"final-state occupation, upper estimate: {100 * blocking:.2f} %")
print("success")
```

It prints:

```
INPUTS (rough typical values, beta-Ga2O3)
electron mass: 0.30 m_e
sound speed: 7.0 km/s
electron kinetic energy: 10.0 meV
temperature: 20 K
lowest optical phonon: 14 meV
MAIN RESULT
electron speed v: 108.3 km/s
speed ratio v/vs: 15.47
electron wavevector: 0.2806 1/nm
largest phonon wavevector: 0.5249 1/nm
largest energy loss: 2.419 meV
largest fractional loss, solved: 24.19 %
simple bound 4vs/v: 25.86 %
simple bound in energy: 2.586 meV
overshoot of simple bound: 6.91 %
electron energy after emission: 7.581 meV
speed after emission: 94.3 km/s
mean thermal energy 3kT/2: 2.585 meV
fewest emissions to reach it, by emission alone: 4
NEGLECTED EFFECTS (relative change of largest fractional loss)
fastest sound direction, speed: 7.7 km/s
fastest sound direction, change: +9.2 %
motion along 10 % heavier axis, change: +4.5 %
polar phonon energy: 44 meV
dielectric constants: 3.6 and 10.2
polaron coupling: 1.73
polaron mass factor, first order: 1.29
polaron dressing, first-order mass only, change: +12.5 %
band gap: 4.8 eV
nonparabolicity alpha: 0.102 1/eV
nonparabolic factor at fixed v, change: -0.10 %
zone boundary: 5.0 1/nm
phonon bending, change: -0.42 %
mobility: 5000 cm2/Vs
relaxation time: 0.853 ps
mean free path: 92.3 nm
disorder momentum blur 1/(k l), mobility estimate: 3.9 %
TEMPERATURE AND DEGENERACY
thermal energy kT: 1.723 meV
occupation of largest-loss phonon: 0.326
absorption/emission factor, same mode: 0.246
largest gain by absorption: 2.753 meV
free-electron density, high case: 1.0e+16 cm^-3
Fermi energy at zero temperature: 0.564 meV
final-state occupation, upper estimate: 1.68 %
success
```
